# Two stacked electron channels: how the plasmons respond to one change at a time

Two identical two-dimensional electron channels lie a distance $d$ apart in a uniform dielectric. Their densities can oscillate in phase (the optical plasmon, $\omega_+$) or in antiphase (the acoustic plasmon, $\omega_-$). My question is in which direction, and how far, each frequency moves at a fixed wave number $q$ when I change one thing in the stack. I double five parameters in turn, then bring the channels close together, and last enclose them between two metal gates.

## Premises and reference stack

Each channel has zero thickness, areal density $n$, and an isotropic parabolic band of mass $m$ and degeneracy $g$ (spin times valley). The temperature is zero, and there is neither scattering nor tunnelling between the channels. The relative permittivity $\varepsilon$ is independent of frequency, and the Coulomb interaction is instantaneous. I work in the random-phase approximation (RPA), in which each channel responds as a free gas to the total potential. In SI units, the Fermi wave number, Fermi velocity, density of states and Thomas–Fermi wave number of one channel are

$$k_F=\sqrt{\frac{4\pi n}{g}},\qquad v_F=\frac{\hbar k_F}{m},\qquad N_0=\frac{gm}{2\pi\hbar^2},\qquad q_{TF}=\frac{e^2N_0}{2\varepsilon_0\varepsilon}.$$

My reference stack is a model semiconductor double channel with the assumed values $m/m_e$ = 0.1, $g$ = 2, $\varepsilon$ = 10, $n$ = 2 × 10¹² cm$^{-2}$ and $d$ = 5 nm. All numbers below belong to this model. It has $k_F$ = 0.354 nm$^{-1}$, $v_F$ = 410 km/s and $q_{TF}$ = 0.378 nm$^{-1}$. I probe it at $q$ = 0.01 nm$^{-1}$.

## The two modes

The Fourier transform of the Coulomb interaction is $v=e^2/(2\varepsilon_0\varepsilon q)$ within a channel and $ve^{-qd}$ between the channels. With $\chi_0$ the free density response of one channel, a self-sustained oscillation obeys $\delta n_1=\chi_0v\,(\delta n_1+e^{-qd}\delta n_2)$ and the same equation with the channels exchanged. The sum and the difference decouple:

$$v_\pm\chi_0=1,\qquad v_\pm=v\,(1\pm e^{-qd}),\qquad V_\pm\equiv N_0v_\pm=\frac{q_{TF}}{q}\left(1\pm e^{-qd}\right).\tag{1}$$

I use the variables $u=\omega/(v_Fq)$ and $z=q/(2k_F)$. An electron of wave number $\kappa k_F$, moving at an angle $\theta$ to $\mathbf q$, needs the energy $\Delta=\hbar v_Fq\,(\kappa\cos\theta+z)$ to take up the momentum $\hbar\mathbf q$. The particle–hole continuum therefore ends at $u=1+z$. Above this edge the Lindhard function is real:

$$\chi_0=g\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\left[\frac1{\hbar\omega-\Delta}-\frac1{\hbar\omega+\Delta}\right].$$

For $w>1$, the integral of $1/(w\mp\kappa\cos\theta)$ over the unit disc is $2\pi(w-\sqrt{w^2-1})$. Applying this with $w=u\mp z$ gives

$$\frac{\chi_0}{N_0}=\frac{A_1-A_2}{2z}-1,\qquad A_1=\sqrt{(u+z)^2-1},\qquad A_2=\sqrt{(u-z)^2-1}.\tag{2}$$

Let $V$ stand for either $V_+$ or $V_-$, and put $B=1+1/V$. The mode condition becomes $A_1-A_2=2zB$. Since $A_1^2-A_2^2=4uz$, I get $A_1=u/B+zB$ and $A_2=u/B-zB$. Squaring either one gives the dispersion of both branches:

$$u^2=(1+V)^2\left[\frac1{1+2{V}}+\frac{z^2}{V^2}\right].\tag{3}$$

The solution lies above the continuum when $A_2>0$, that is, when $u>zB^2$. With (3) this reduces to

$$z<f(V)\equiv\frac{V^2}{1+2{V}}.\tag{4}$$

At fixed $z$, the derivative of (3) is $\partial u^2/\partial V=2(1+V)(f^2-z^2)/V^3$, which is positive wherever (4) holds. This is my first rule for signs: at fixed $q$, $k_F$ and $v_F$, a stronger interaction raises the frequency.

### Long wavelengths

I now take $qd\ll1$, $q\ll q_{TF}$ and $z\ll1$, with (4) satisfied. In the in-phase channel $V_+\to2q_{TF}/q$ is large and $u^2\to V_+/2$, so

$$\omega_+^2=v_F^2q_{TF}\,q=\frac{ne^2q}{\varepsilon_0\varepsilon m}.\tag{5}$$

In Gaussian units this reads $4\pi ne^2q/(\varepsilon m)$. Keeping the next terms, $u^2\simeq V_+/2+3/4$ and $V_+\simeq2q_{TF}/q-q_{TF}d$, multiplies (5) by $1+3q/(4q_{TF})-qd/2$.

In the antiphase channel $V_-$ tends to the constant $a=q_{TF}d$, so the mode is linear in $q$:

$$\omega_-=cq,\qquad c=v_F\,s(a),\qquad s(a)=\frac{1+a}{\sqrt{1+2a}}.\tag{6}$$

Because $s^2-1=a^2/(1+2a)$ is positive, $c$ exceeds $v_F$ for every $d>0$. At sufficiently small $q$ the acoustic plasmon thus lies above the continuum at any spacing.

It reaches the edge at the wave number $q_c$ where (4) becomes an equality:

$$q_c=2k_F\,f\big(V_-(q_c)\big).\tag{7}$$

The function $f$ increases with $V$, and $V_-$ decreases with $q$. The right side of (7) therefore falls steadily from $2k_Ff(a)$, and there is one root, below that value. This gives my second rule: a change that raises the right side at every $q$ raises $q_c$. Since $V_+>V_-$, the optical mode satisfies (4) whenever the acoustic mode does.

For the reference stack $a$ = 1.89, $c$ = 542 km/s and $q_c$ = 0.257 nm$^{-1}$. At the probe wave number, (5) and (6) give $\hbar\omega_+$ = 16.61 meV and $\hbar\omega_-$ = 3.57 meV. The full dispersion (3) gives 16.57 meV and 3.55 meV, and the continuum ends at 2.74 meV.

## Five doublings, by reasoning

To see what drives the acoustic mode, I rewrite (6) as

$$c^2=\frac{ne^2d}{2\varepsilon_0\varepsilon m}+v_F^2\left[\frac34+\frac1{4(1+2a)}\right].\tag{8}$$

The first term is $nv_-/m$ at $q\to0$, the electrostatic restoring force of the capacitor formed by the two channels. The second scales with $v_F^2$ and carries the motion within the Fermi sea. The sensitivity of $c$ to the coupling $a$ is measured by

$$\eta(a)=\frac{d\ln s}{d\ln a}=\frac{a^2}{(1+a)(1+2a)},$$

which rises monotonically from 0 to 1/2 as $a$ grows. The reference value is $\eta$ = 0.259. From $v_F\propto n^{1/2}g^{-1/2}m^{-1}$ and $a\propto gmd/\varepsilon$, small changes obey

$$\delta\ln\omega_+=\tfrac12\left(\delta\ln n-\delta\ln\varepsilon-\delta\ln m\right),$$

$$\delta\ln c=\tfrac12\,\delta\ln n+\eta\,(\delta\ln d-\delta\ln\varepsilon)-(1-\eta)\,\delta\ln m-\left(\tfrac12-\eta\right)\delta\ln g.$$

For a finite doubling of $a$, the monotonic rise of $\eta$ brackets the factor $\rho=s(2a)/s(a)$:

$$2^{\eta(a)}<\rho<2^{\eta(2a)}.$$

**Spacing doubled.** At leading order the in-phase mode sees a single sheet of density $2n$, and (5) does not contain $d$. The correction to (5) predicts a relative drop of about $qd/4$, or 1.2 percent. The capacitor term in (8) doubles, so the acoustic mode rises. It gains the factor $\rho$, which I expect between 1.20 and 1.27. The coupling $V_-$ grows at every $q$, so $q_c$ rises.

**Density doubled.** The density of states of a parabolic band in two dimensions is independent of $n$, so $a$ stays fixed while $v_F$ grows by $\sqrt2$. Both frequencies should rise by $\sqrt2$, with $c/v_F$ unchanged. The prefactor in (7) also grows by $\sqrt2$, but $V_-$ is smaller at the new root, so $q_c$ gains less than $\sqrt2$.

**Permittivity doubled.** Both interactions are halved, so both modes fall, and so does $q_c$. The optical frequency takes the full factor $1/\sqrt2$. The acoustic frequency should lose less, because $v_F$ is unchanged. Its factor is $s(a/2)/s(a)$, which lies between $2^{-\eta(a)}$ = 0.836 and $2^{-\eta(a/2)}$ = 0.896.

**Mass doubled.** The optical frequency again takes the factor $1/\sqrt2$. For the acoustic mode, $v_F$ is halved while $a$ doubles, which gives $\rho/2$, between 0.598 and 0.637. Since $\rho<\sqrt2$, the acoustic mode now loses the larger fraction. In (7), $k_F$ is unchanged and $V_-$ doubles, so $q_c$ rises.

**Degeneracy doubled.** I give each channel twice as many valleys at the same $n$. Equation (5) does not contain $g$, but $q_{TF}$ doubles in its correction, so I expect a relative drop of about $3q/(16q_{TF})$, or 0.50 percent. In (8) the capacitor term stays fixed and the second term shrinks, so the acoustic mode falls. Its factor is $\rho/\sqrt2$, between 0.846 and 0.901. In (7), $k_F$ falls by $\sqrt2$, but $V_-$ doubles. Since $f(V)/V$ increases with $V$, $f$ more than doubles, so $q_c$ rises.

## Five doublings, by calculation

I evaluate the long-wavelength forms (5) and (6) and the full dispersion (3) at the probe wave number, and solve (7) numerically. Each entry is the new value divided by the reference value from the same formula.

| Doubled | $\omega_+$ from (5) | $\omega_+$ from (3) | $\omega_-$ from (6) | $\omega_-$ from (3) | $q_c$ from (7) |
|---|---|---|---|---|---|
| $d$ | 1 | 0.988 | 1.236 | 1.223 | 1.167 |
| $n$ | 1.414 | 1.414 | 1.414 | 1.414 | 1.222 |
| $\varepsilon$ | 0.707 | 0.714 | 0.866 | 0.868 | 0.542 |
| $m$ | 0.707 | 0.704 | 0.618 | 0.617 | 1.647 |
| $g$ | 1 | 0.995 | 0.874 | 0.872 | 1.362 |

Every sign comes out as predicted, and the acoustic factors lie inside their brackets. The largest relative difference between a full ratio and its long-wavelength form is 1.2 percent. The probe wave number stays below $q_c$ in all five cases.

The rows for $\varepsilon$ and $m$ have the same optical factor in (5), so that frequency cannot tell the two changes apart. The acoustic mode separates them. A larger permittivity moves it toward the continuum and shortens its range in $q$. A larger mass lowers its frequency further, yet raises $c/v_F$ and lengthens its range.

## Bringing the channels close together

I reduce the spacing to an assumed $d'$ = 0.32 nm, keeping the premise of no tunnelling.

**Reasoning.** The optical mode should rise by the fraction $q(d-d')/4$, or about 1.2 percent. For the acoustic mode, the capacitor term of (8) taken alone gives the speed $v_F\sqrt{a/2}$, which is below $v_F$ for $a<2$. The second term tends to $v_F^2$ as $a\to0$, and the sum stays above $v_F^2$. The margin closes quadratically: for small $a$,

$$\frac{c}{v_F}-1\simeq\frac{a^2}{2},\qquad q_c\simeq2k_Fa^2.$$

I therefore expect the mode to survive at the longest wavelengths but to be lost at my fixed $q$ below some spacing $d_*$. Solving $z=f(V)$ for $V$, and then (1) for $d$, gives

$$V_*=z+\sqrt{z^2+z},\qquad d_*=-\frac1q\ln\left(1-\frac{qV_*}{q_{TF}}\right).$$

**Calculation.** By (3), the optical frequency rises by 1.1 percent. The coupling drops to $a$ = 0.121, and $c$ falls to 0.761 of its reference value, which leaves it 0.59 percent above $v_F$. The endpoint moves to $q_c$ = 0.00833 nm$^{-1}$, below the probe wave number. Correspondingly, $d_*$ = 0.354 nm is larger than $d'$. At this spacing the acoustic branch lies above the continuum for $q<q_c$, and at the probe wave number the optical mode is the one solution left above the edge.

## Enclosing the stack between two gates

I return to the reference spacing and add two grounded ideal conductors parallel to the channels. Each lies an assumed distance $h$ = 4 nm outside the nearer channel. The dielectric fills the whole space between them, and I hold $n$ fixed.

Let $\phi$ be the amplitude of the potential on one channel. Toward the gate, the solution of Laplace's equation is a hyperbolic sine that vanishes on the metal, and its slope at the channel has magnitude $q\phi\coth qh$. Between the channels it is a hyperbolic cosine for the in-phase mode and a hyperbolic sine for the antiphase mode. The corresponding slopes are $q\phi\tanh(qd/2)$ and $q\phi\coth(qd/2)$. By Gauss's law, the sheet charge is $\varepsilon_0\varepsilon$ times the sum of the outer and inner slopes, so

$$V_+=\frac{2q_{TF}/q}{\coth qh+\tanh(qd/2)},\qquad V_-=\frac{2q_{TF}/q}{\coth qh+\coth(qd/2)}.\tag{9}$$

These return to (1) as $h\to\infty$. Equations (3) and (4) still apply, because their derivation did not use the form of $V$.

**Reasoning.** Since $\coth qh>1$, the gates weaken both interactions, and by my first rule both frequencies fall. For $qh\ll1$ and $qd\ll1$, both couplings become constants:

$$V_+\to2q_{TF}h,\qquad V_-\to a\,\frac{2h}{2h+d}.$$

The in-phase mode loses its $\sqrt q$ dispersion and becomes linear, with speed $v_F\,s(2q_{TF}h)$. Relative to (5), its frequency is multiplied by $s(2q_{TF}h)\sqrt{q/q_{TF}}$, which is 0.247 at the probe wave number and vanishes as $q\to0$. The antiphase mode was linear already, and its coupling is reduced by the finite factor $2h/(2h+d)$. Because $\eta$ decreases along the way, the factor on its speed should lie between $[2h/(2h+d)]^{\eta(a)}$ = 0.882 and 1.

**Calculation.** The long-wavelength speeds are 622 km/s in phase and 487 km/s in antiphase. The latter is 0.897 of the ungated speed, inside the predicted interval. Inserting (9) into (3) at the probe wave number multiplies $\omega_+$ by 0.247 and $\omega_-$ by 0.903, and both modes satisfy (4). The gates thus reduce the ratio $\omega_+/\omega_-$ from 4.67 to 1.28. The in-phase mode remains the higher of the two, because $\tanh(qd/2)<\coth(qd/2)$ keeps $V_+$ above $V_-$.